# Why wells without a common atom can absorb anisotropically in the plane: a program that tests the result

```python
"""In-plane optical anisotropy of zinc-blende (001) quantum wells.

Result under test: the standard envelope Hamiltonian gives no anisotropy, and
neither does a crystal well whose interfaces are images under S4 (a 90 degree
turn combined with z -> -z). Unlike interface bonds remove S4. At
zero in-plane k, with only hh1 and lh1 kept and no split-off band, then
    P = (I110 - I1-10)/(I110 + I1-10) = 2u/(1+u^2),  u = r tan(theta)/sqrt(3),
    tan(2 theta) = 2V/(sqrt(3) delta),  V = sum_i v_i F_h(z_i) F_l(z_i).
v_i: interface strength (eV nm), electron energy of the [110] p orbital;
F_h, F_l: heavy- and light-hole envelopes; delta: light-heavy splitting;
r: ratio of the overlaps of e1 with lh1 and with hh1.
Hole energies are positive downward from the valence edge of the well.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh

# ---------- spin-orbit operator in the basis (X,Y,Z) x (up,down) ----------
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
L_SIGMA = sum(np.kron(-1j * levi[k], pauli[k]) for k in range(3))
Q3 = np.zeros((3, 3))
Q3[0, 1] = Q3[1, 0] = 1

# ---------- atomistic tight-binding superlattice at zero in-plane k ----------
# Capital letters: well atoms; small letters: barrier atoms. A,a are anions.
E_S = {"A": -8.0, "a": -8.3, "C": -3.0, "c": -2.4}
E_P = {"A": 1.0, "a": 0.6, "C": 4.0, "c": 4.2}
SO_ATOM = {"A": 0.4, "a": 0.2, "C": 0.2, "c": 0.2}
V_SS, V_XX, V_XY, V_SAPC, V_SCPA = -6.5, 2.0, 5.0, 4.5, 5.0


def bond_matrix(d):
    """Anion (rows) to cation (columns) coupling along d = (+-1,+-1,+-1)."""
    d = np.array(d, float)
    m = np.zeros((4, 4))
    m[0, 0] = V_SS
    m[0, 1:] = d * V_SAPC
    m[1:, 0] = -d * V_SCPA
    m[1:, 1:] = np.outer(d, d) * V_XY
    m[[1, 2, 3], [1, 2, 3]] = V_XX
    return m / 4


def atomistic_well(layers):
    """Return P of the band-edge transition, its energy, and the Z weight."""
    n = len(layers)
    ham = np.zeros((8 * n, 8 * n), complex)
    vel = [np.zeros_like(ham), np.zeros_like(ham)]
    for i, atom in enumerate(layers):
        s = slice(8 * i, 8 * i + 8)
        onsite = np.kron(np.diag([E_S[atom]] + [E_P[atom]] * 3),
                         np.eye(2)).astype(complex)
        onsite[2:, 2:] += SO_ATOM[atom] / 3 * L_SIGMA
        ham[s, s] += onsite
        j = (i + 1) % n
        if atom in "Aa":
            an, ca, bonds = i, j, [(1, 1, 1), (-1, -1, 1)]
        else:
            an, ca, bonds = j, i, [(1, -1, -1), (-1, 1, -1)]
        ra, rc = slice(8 * an, 8 * an + 8), slice(8 * ca, 8 * ca + 8)
        for d in bonds:
            b = np.kron(bond_matrix(d), np.eye(2))
            ham[ra, rc] += b
            ham[rc, ra] += b.conj().T
            for v, shift in zip(vel, (d[0] + d[1], d[0] - d[1])):
                v[ra, rc] += 1j * shift * b
                v[rc, ra] += (1j * shift * b).conj().T
    energy, vec = np.linalg.eigh(ham)
    top = 4 * n
    hole, elec = vec[:, top - 2:top], vec[:, top:top + 2]
    i110, i1m10 = [np.sum(abs(elec.conj().T @ v @ hole)**2) for v in vel]
    weight = np.sum(abs(hole.reshape(n, 4, 2, 2))**2, axis=(0, 2, 3)) / 2
    return ((i110 - i1m10) / (i110 + i1m10),
            energy[top] - energy[top - 1], weight[3])


N_CELL = 10
unlike = ["C", "A"] * N_CELL + ["c", "a"] * N_CELL
common = ["C", "A"] * N_CELL + ["c", "A"] * N_CELL
like = ["C", "A"] * (N_CELL - 1) + ["C", "a"] + ["c", "a"] * N_CELL
tb_unlike, tb_gap, tb_z = atomistic_well(unlike)
tb_common = atomistic_well(common)[0]
tb_like = atomistic_well(like)[0]
tb_inverted = atomistic_well(unlike[::-1])[0]
assert tb_gap > 0.5 and tb_z < 0.05       # real gap; heavy-hole top state
assert abs(tb_common) < 1e-8 and abs(tb_like) < 1e-8
assert abs(tb_unlike) > 1e-4
assert abs(tb_unlike + tb_inverted) < 1e-8

# ---------- alternating sum over bonds against its interface formula ----------
SPACING = 0.147                            # nm, quarter of a lattice constant
BOND = {"AC": 1.00, "ac": 1.30, "aC": 1.25, "Ac": 0.90}   # eV, test values


def bond_sum(layers, centre_index, width=3.0):
    total = 0.0
    for n in range(len(layers) - 1):
        pair = "".join(sorted(layers[n:n + 2], key=lambda x: x in "Cc"))
        sign = 1 if layers[n] in "Aa" else -1
        z = (n - centre_index) * SPACING
        total += SPACING * sign * BOND[pair] * np.exp(-z**2 / width**2)
    return total


outer, inner = 80, 10
chain = ["c", "a"] * outer + ["C", "A"] * inner + ["c", "a"] * outer
left_bond, right_bond = 2 * outer - 1, 2 * outer + 2 * inner - 1
explicit_sum = bond_sum(chain, (left_bond + right_bond) / 2)
z_wall = inner * SPACING
f_wall = np.exp(-z_wall**2 / 9)
slope_left = 2 * z_wall / 9 * f_wall
second_difference = BOND["aC"] + BOND["Ac"] - BOND["ac"] - BOND["AC"]
formula_sum = SPACING * (f_wall * second_difference
                         + (BOND["ac"] - BOND["AC"]) * SPACING
                         * slope_left / 2)
assert abs(explicit_sum / formula_sum - 1) < 2e-3
like_chain = (["c", "a"] * outer + ["C", "A"] * (inner - 1) + ["C"]
              + ["a", "c"] * outer)
like_sum = bond_sum(like_chain, (len(like_chain) - 2) / 2)
assert abs(like_sum) < 1e-10

# ---------- angular algebra of the mixed heavy-light state ----------
hh = np.array([-1, -1j, 0, 0, 0, 0]) / np.sqrt(2)   # X up, Y up, ...
lh = np.array([1, -1j, 0, 0, 0, 2]) / np.sqrt(6)    # last entry: Z down
q_hl = hh[:3].conj() @ Q3 @ lh[:3]
assert abs(q_hl - 1j / np.sqrt(3)) < 1e-12
# The two vectors must be J = 3/2 states of the spin-orbit operator.
block = L_SIGMA[np.ix_([0, 2, 5], [0, 2, 5])]
for state in (hh, lh):
    s3 = state[[0, 1, 5]]
    assert np.allclose(block @ s3, s3)


def two_level_p(v, delta, r):
    u = r * np.tan(0.5 * np.arctan2(2 * v / np.sqrt(3), delta)) / np.sqrt(3)
    return 2 * u / (1 + u**2)


v_test, r_test = 0.5, 0.9
mat = np.array([[0, -v_test * q_hl], [-v_test * np.conj(q_hl), 1.0]])
c = np.linalg.eigh(mat)[1][:, 0]
amp = c[0] * hh[:2] + r_test * c[1] * lh[:2]
i_p, i_m = abs(amp[0] + amp[1])**2, abs(amp[0] - amp[1])**2
assert abs((i_p - i_m) / (i_p + i_m) - two_level_p(v_test, 1, r_test)) < 1e-12

# ---------- worked example: rough InGaAs/InP regime ----------
C0 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18    # eV nm^2
WIDTH, DV, DC, SO, GAP = 5.0, 0.35, 0.25, 0.33, 0.75
G1, G2, G3, ME = 11.0, 4.2, 5.0, 0.043
G1B, G2B, MEB = 5.0, 1.6, 0.08
V_L, V_R = 0.08, -0.03
DZ = 0.05
z = np.arange(-250, 251) * DZ
NZ = len(z)
LEFT, RIGHT = [int(np.argmin(abs(z - s * WIDTH / 2))) for s in (-1, 1)]
outside = (abs(z) > WIDTH / 2 + DZ / 4).astype(float)
outside[[LEFT, RIGHT]] = 0.5
mid = np.append(z, z[-1] + DZ) - DZ / 2
mid_out = abs(mid) > WIDTH / 2


def tridiagonal(inv_mass_well, inv_mass_barrier, barrier):
    coef = C0 / DZ**2 * np.where(mid_out, inv_mass_barrier, inv_mass_well)
    return coef[:-1] + coef[1:] + barrier * outside, -coef[1:-1]


def electron_state(m_well=ME, m_barrier=ME):
    d, o = tridiagonal(1 / m_well, 1 / m_barrier, DC)
    e, f = eigh_tridiagonal(d, o, select="i", select_range=(0, 0))
    return e[0], f[:, 0]


def coupled_p(v_left, v_right, so=SO, barrier_g=(G1, G2), elec=None):
    """P of e1-hh1 from the coupled X-up, Y-up, Z-down problem."""
    g1b, g2b = barrier_g
    blocks = []
    for factor in (-2, -2, 4):
        d, o = tridiagonal(G1 + factor * G2, g1b + factor * g2b, DV)
        blocks.append(sp.diags([o, d, o], [-1, 0, 1]))
    delta = np.zeros(NZ)
    delta[LEFT], delta[RIGHT] = v_left / DZ, v_right / DZ
    ham = (sp.block_diag(blocks)
           + sp.kron(so / 3 * (np.eye(3) - block), sp.eye(NZ))
           - sp.kron(Q3, sp.diags(delta))).tocsc()
    start = np.tile(np.exp(-z**2 / 9), 3) * np.repeat([1, 1j, 0.1], NZ)
    _, vec = eigsh(ham, k=1, sigma=-0.05, v0=start.astype(complex))
    e1 = electron_state()[1] if elec is None else elec
    a = e1 @ vec[:, 0].reshape(3, NZ).T
    plus, minus = abs(a[0] + a[1])**2, abs(a[0] - a[1])**2
    return (plus - minus) / (plus + minus)


def finite_well(inv_mass, barrier):
    """Even ground state: energy, k, kappa, wall amplitude, envelope."""
    k_max = min(np.pi / WIDTH * (1 - 1e-12), np.sqrt(barrier / (C0 * inv_mass)))

    def condition(k):
        kap = np.sqrt(max(barrier / (C0 * inv_mass) - k**2, 0))
        return k * np.sin(k * WIDTH / 2) - kap * np.cos(k * WIDTH / 2)
    k = brentq(condition, 1e-9, k_max)
    kap = np.sqrt(barrier / (C0 * inv_mass) - k**2)
    norm = np.sqrt(2 / (WIDTH + 2 / kap))
    wall = norm * np.cos(k * WIDTH / 2)

    def envelope(x):
        if abs(x) < WIDTH / 2:
            return norm * np.cos(k * x)
        return wall * np.exp(-kap * (abs(x) - WIDTH / 2))
    return C0 * inv_mass * k**2, k, kap, wall, envelope


def overlap(f, g):
    return 2 * (quad(lambda x: f(x) * g(x), 0, WIDTH / 2)[0]
                + quad(lambda x: f(x) * g(x), WIDTH / 2, 60, limit=200)[0])


Eh, kh, kaph, Fh, fh = finite_well(G1 - 2 * G2, DV)
El, kl, kapl, Fl, fl = finite_well(G1 + 2 * G2, DV)
Ee, ke, kape, Fe, fe = finite_well(1 / ME, DC)
assert abs(overlap(fl, fl) - 1) < 1e-6
Sh, Sl = overlap(fe, fh), overlap(fe, fl)
ratio, splitting = Sl / Sh, El - Eh
coupling = (V_L + V_R) * Fh * Fl
p_two = two_level_p(coupling, splitting, ratio)
p_linear = 2 * coupling * ratio / (3 * splitting)

# First-order sum over all light-hole states against coupled diagonalization
# with a very large spin-orbit splitting and weak interface terms.
eh_all, fh_all = eigh_tridiagonal(*tridiagonal(G1 - 2 * G2, G1 - 2 * G2, DV))
el_all, fl_all = eigh_tridiagonal(*tridiagonal(G1 + 2 * G2, G1 + 2 * G2, DV))
Ee_grid, e1_grid = electron_state()
assert abs(eh_all[0] / Eh - 1) < 5e-3 and abs(el_all[0] / El - 1) < 5e-3
assert abs(Ee_grid / Ee - 1) < 5e-3
h1 = fh_all[:, 0]
v_n = (V_L * h1[LEFT] * fl_all[LEFT] + V_R * h1[RIGHT] * fl_all[RIGHT]) / DZ
terms = (2 / 3 * v_n * (e1_grid @ fl_all) / (e1_grid @ h1)
         / (el_all - eh_all[0]))
p_sum = terms.sum()
p_weak = coupled_p(0.01 * V_L, 0.01 * V_R, so=1e4) / 0.01
assert abs(p_weak / p_sum - 1) < 5e-3
assert abs(terms[0] / p_linear - 1) < 2e-2

p_j32 = coupled_p(V_L, V_R, so=1e4)
p_full = coupled_p(V_L, V_R)
p_none = coupled_p(0, 0)
p_balanced = coupled_p(V_L, -V_L)
p_equal = coupled_p(V_L, V_L)
assert abs(p_none) < 1e-8 and abs(p_balanced) < 1e-8
assert p_full > 0 and p_equal > p_full
assert abs(coupled_p(-V_L, -V_R) + p_full) < 1e-8

# ---------- standard envelope Hamiltonian at finite in-plane k ----------
zc = np.arange(-32, 33) * 0.25
nc = len(zc)
out_c = (abs(zc) > WIDTH / 2 + 0.01) + 0.5 * (abs(abs(zc) - WIDTH / 2) < 0.01)
lap = (2 * np.eye(nc) - np.eye(nc, k=1) - np.eye(nc, k=-1)) / 0.25**2
kz = -1j * (np.eye(nc, k=1) - np.eye(nc, k=-1)) / 0.5


def intensities(kx, ky, tilt, v_left=0.0, v_right=0.0):
    one = np.eye(nc)
    squares = [kx**2 * one, ky**2 * one, lap]
    k_ops = [kx * one, ky * one, kz]
    ham = np.zeros((6 * nc, 6 * nc), complex)
    for a in range(3):
        for b in range(3):
            if a == b:
                op = C0 * ((G1 - 2 * G2) * sum(squares)
                           + 6 * G2 * squares[a])
            else:
                op = C0 * 6 * G3 * k_ops[a] @ k_ops[b]
            unit = np.zeros((3, 3))
            unit[a, b] = 1
            ham += np.kron(np.kron(unit, np.eye(2)), op)
    ham += np.kron(np.eye(6), np.diag(DV * out_c + tilt * zc))
    ham += np.kron(SO / 3 * (np.eye(6) - L_SIGMA), one)
    delta = np.zeros(nc)
    delta[np.argmin(abs(zc + WIDTH / 2))] = v_left / 0.25
    delta[np.argmin(abs(zc - WIDTH / 2))] = v_right / 0.25
    ham -= np.kron(np.kron(Q3, np.eye(2)), np.diag(delta))
    hole = eigh(ham, subset_by_index=[0, 1])[1].reshape(3, 2, nc, 2)
    e1 = np.linalg.eigh(C0 / ME * lap + np.diag(DC * out_c - tilt * zc))[1][:, 0]
    a = np.einsum("z,oszn->osn", e1, hole)
    return np.array([np.sum(abs(a[0] + a[1])**2), np.sum(abs(a[0] - a[1])**2)])


def contrast(pair):
    return (pair[0] - pair[1]) / pair.sum()


K_ABS, K_ANGLE = 0.2, np.radians(25)
qx, qy = K_ABS * np.cos(K_ANGLE), K_ABS * np.sin(K_ANGLE)
single = contrast(intensities(qx, qy, 0))
star = contrast(intensities(qx, qy, 0) + intensities(-qy, qx, 0))
star_tilt = contrast(intensities(qx, qy, 0.01) + intensities(-qy, qx, 0.01))
star_int = contrast(intensities(qx, qy, 0, V_L, V_R)
                    + intensities(-qy, qx, 0, V_L, V_R))
assert abs(single) > 1e-2
assert abs(star) < 1e-8 and abs(star_tilt) < 1e-8
assert abs(star_int) > 1e-3

# ---------- sizes of neglected effects ----------
p_mass = coupled_p(V_L, V_R, barrier_g=(G1B, G2B),
                   elec=electron_state(ME, MEB)[1])
heavier = ME * (1 + Ee / GAP)
p_nonpar = coupled_p(V_L, V_R, elec=electron_state(heavier, heavier)[1])
kT = const.k * 300 / const.e
m_in_plane = 1 / (G1 + G2)
mu = ME * m_in_plane / (ME + m_in_plane)
EPS = 14.0
rydberg = const.value("Rydberg constant times hc in eV")
exciton = 4 * rydberg * mu / EPS**2

print(f"TB: cells in well / barrier = {N_CELL} / {N_CELL}")
print(f"TB: band-edge transition = {tb_gap:.3f} eV")
print(f"TB: Z-orbital weight of top hole state = {tb_z:.5f}")
print(f"TB: P common atom = {100*tb_common:.1e} %")
print(f"TB: P like interface bonds = {100*tb_like:.1e} %")
print(f"TB: P unlike interface bonds = {100*tb_unlike:.3f} %")
print(f"TB: P unlike, inverted well = {100*tb_inverted:.3f} %")
print(f"Bond test energies b, w = {BOND['ac']:.2f}, {BOND['AC']:.2f} eV")
print(f"Bond test energies i1, i2 = {BOND['aC']:.2f}, {BOND['Ac']:.2f} eV")
print(f"Bond sum explicit = {explicit_sum:.6f} eV nm")
print(f"Bond sum formula = {formula_sum:.6f} eV nm")
print(f"Bond sum, like interfaces = {like_sum:.1e} eV nm")
print(f"Finite k = {K_ABS:.2f} 1/nm at {np.degrees(K_ANGLE):.0f} deg")
print(f"P standard, single k = {100*single:.2f} %")
print(f"P standard, k plus rotated k = {100*star:.1e} %")
print(f"P standard, same with tilt 0.1 MV/cm = {100*star_tilt:.1e} %")
print(f"P with interface terms, k plus rotated k = {100*star_int:.2f} %")
print(f"Well width = {WIDTH:.1f} nm; gap = {GAP:.2f} eV")
print(f"Offsets valence, conduction = {DV:.2f}, {DC:.2f} eV")
print(f"Spin-orbit splitting = {SO:.2f} eV")
print(f"Luttinger g1, g2, g3 = {G1:.1f}, {G2:.1f}, {G3:.1f}")
print(f"Masses e, hh, lh = {ME:.3f}, {1/(G1-2*G2):.3f}, {1/(G1+2*G2):.4f} m0")
print(f"Strengths v_L, v_R = {V_L:.2f}, {V_R:.2f} eV nm")
print(f"hbar^2/(2 m0) = {C0:.5f} eV nm^2")
print(f"E_hh1 = {1000*Eh:.2f} meV; E_lh1 = {1000*El:.2f} meV")
print(f"E_e1 = {1000*Ee:.2f} meV")
print(f"k_h, kappa_h = {kh:.4f}, {kaph:.4f} 1/nm")
print(f"k_l, kappa_l = {kl:.4f}, {kapl:.4f} 1/nm")
print(f"Wall amplitudes F_h, F_l = {Fh:.4f}, {Fl:.4f} nm^-1/2")
print(f"Overlaps e1-hh1, e1-lh1 = {Sh:.4f}, {Sl:.4f}; r = {ratio:.4f}")
print(f"Coupling V = {1000*coupling:.3f} meV")
print(f"Splitting delta = {1000*splitting:.2f} meV")
print(f"P linear two-level = {100*p_linear:.3f} %")
print(f"P closed two-level = {100*p_two:.3f} %")
print(f"P first-order, all lh states = {100*p_sum:.3f} %")
print(f"P coupled, weak-term slope, no split-off = {100*p_weak:.3f} %")
print(f"P coupled, no split-off band = {100*p_j32:.3f} %")
print(f"P coupled, with split-off band = {100*p_full:.3f} %")
print(f"P coupled, v_L = v_R = 0: {100*p_none:.1e} %")
print(f"P coupled, v_R = -v_L: {100*p_balanced:.1e} %")
print(f"P coupled, v_R = v_L: {100*p_equal:.3f} %")
print(f"Barrier g1, g2, m_e = {G1B:.1f}, {G2B:.1f}, {MEB:.2f} m0")
print(f"P with barrier masses = {100*p_mass:.3f} %")
print(f"Nonparabolic electron mass = {heavier:.4f} m0")
print(f"P with nonparabolic electron mass = {100*p_nonpar:.3f} %")
print(f"Relative permittivity = {EPS:.0f}; reduced mass = {mu:.4f} m0")
print(f"Exciton binding, 2D upper estimate = {1000*exciton:.2f} meV")
print(f"Thermal energy at 300 K = {1000*kT:.2f} meV")
print("all assertions hold")
```

Running it gives:

```
TB: cells in well / barrier = 10 / 10
TB: band-edge transition = 1.493 eV
TB: Z-orbital weight of top hole state = 0.00029
TB: P common atom = -2.9e-12 %
TB: P like interface bonds = -3.5e-13 %
TB: P unlike interface bonds = 0.818 %
TB: P unlike, inverted well = -0.818 %
Bond test energies b, w = 1.30, 1.00 eV
Bond test energies i1, i2 = 1.25, 0.90 eV
Bond sum explicit = -0.016510 eV nm
Bond sum formula = -0.016511 eV nm
Bond sum, like interfaces = -3.9e-18 eV nm
Finite k = 0.20 1/nm at 25 deg
P standard, single k = -23.32 %
P standard, k plus rotated k = 1.8e-13 %
P standard, same with tilt 0.1 MV/cm = -9.4e-13 %
P with interface terms, k plus rotated k = 2.60 %
Well width = 5.0 nm; gap = 0.75 eV
Offsets valence, conduction = 0.35, 0.25 eV
Spin-orbit splitting = 0.33 eV
Luttinger g1, g2, g3 = 11.0, 4.2, 5.0
Masses e, hh, lh = 0.043, 0.385, 0.0515 m0
Strengths v_L, v_R = 0.08, -0.03 eV nm
hbar^2/(2 m0) = 0.03810 eV nm^2
E_hh1 = 26.47 meV; E_lh1 = 111.51 meV
E_e1 = 105.63 meV
k_h, kappa_h = 0.5169, 1.8072 1/nm
k_l, kappa_l = 0.3884, 0.5680 1/nm
Wall amplitudes F_h, F_l = 0.1574, 0.2735 nm^-1/2
Overlaps e1-hh1, e1-lh1 = 0.9114, 0.9916; r = 1.0880
Coupling V = 2.152 meV
Splitting delta = 85.04 meV
P linear two-level = 1.835 %
P closed two-level = 1.835 %
P first-order, all lh states = 1.853 %
P coupled, weak-term slope, no split-off = 1.853 %
P coupled, no split-off band = 1.900 %
P coupled, with split-off band = 3.480 %
P coupled, v_L = v_R = 0: 0.0e+00 %
P coupled, v_R = -v_L: 3.1e-13 %
P coupled, v_R = v_L: 10.404 %
Barrier g1, g2, m_e = 5.0, 1.6, 0.08 m0
P with barrier masses = 5.335 %
Nonparabolic electron mass = 0.0491 m0
P with nonparabolic electron mass = 3.438 %
Relative permittivity = 14; reduced mass = 0.0260 m0
Exciton binding, 2D upper estimate = 7.22 meV
Thermal energy at 300 K = 25.85 meV
all assertions hold
```
